# Brooks-Herring Mobility of Compensated and Uncompensated Silicon at Equal Net Doping: test program

```python
"""
Result under test: at equal net donor density n = ND - NA, temperature and mass,
the Brooks-Herring mobility of fully ionized n-type silicon varies as
1/(ND + NA), because uncorrelated ions of either sign add scattering rates.
ND, NA: donor, acceptor densities; NI = ND + NA; L: screening length;
k: electron wavenumber; x = E/kT; a: effective Bohr radius;
sigma: momentum-transfer cross section; tau: momentum relaxation time.
Lengths are in nm and densities in cm^-3 unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import roots_genlaguerre, spherical_jn, spherical_yn

# ---------- inputs: rough typical silicon values and round dopings ----------
T = 300.0
eps_r = 11.7
mass_rel = 0.26
mt, ml, valleys = 0.19, 0.98, 6
donor_depth_eV = 0.045
lattice_mobility = 1400.0
ND = {"A": 5e16, "B": 1e17}
NA = {"A": 0.0, "B": 5e16}
NI = {s: ND[s] + NA[s] for s in "AB"}
net = {s: ND[s] - NA[s] for s in "AB"}

e, hbar, me = const.e, const.hbar, const.m_e
kT = const.k * T
eps = eps_r * const.epsilon_0
mass = mass_rel * me
CM3_TO_NM3 = 1e-21


def screening_length(density):
    return np.sqrt(eps * kT / (e**2 * density * 1e6)) * 1e9


def bohr_radius(m):
    return 4 * np.pi * eps * hbar**2 / (m * e**2) * 1e9


def k_squared(x, m=mass):
    return 2 * m * kT * x / hbar**2 * 1e-18


def speed_nm(x, m=mass):
    return np.sqrt(2 * kT * x / m) * 1e9


def G(b):
    return np.log1p(b) - b / (1 + b)


def born_sigma(x, L, m=mass):
    k2 = k_squared(x, m)
    return 2 * np.pi * G(4 * k2 * L**2) / (bohr_radius(m)**2 * k2**2)


def born_rate(x, ions, L, m=mass):
    return ions * CM3_TO_NM3 * speed_nm(x, m) * born_sigma(x, L, m)


# Maxwell average with weight x^(3/2) exp(-x), using x = s^2
nodes, weights = np.polynomial.legendre.leggauss(500)
s_grid = 0.001 + (nodes + 1) * (7.5 - 0.001) / 2
s_weight = weights * (7.5 - 0.001) / 2
X = s_grid**2
WX = 4 / (3 * np.sqrt(np.pi)) * s_weight * 2 * s_grid**4 * np.exp(-X)
assert abs(WX.sum() - 1) < 1e-9


def mobility_from_rate(rate, m=mass):
    return e / m * np.sum(WX / rate) * 1e4


L = screening_length(net["A"])
a = bohr_radius(mass)
mu = {s: mobility_from_rate(born_rate(X, NI[s], screening_length(net[s])))
      for s in "AB"}

# ---------- screening from the charge balance ----------
r_sym, L_sym = sp.symbols("r L", positive=True)
phi = sp.exp(-r_sym / L_sym) / r_sym
assert sp.simplify(sp.diff(r_sym * phi, r_sym, 2) / r_sym
                   - phi / L_sym**2) == 0

m_dos = (ml * mt**2)**(1 / 3) * me
Nc = 2 * valleys * (m_dos * kT / (2 * np.pi * hbar**2))**1.5 * 1e-6


def electrons(eta):
    j = np.arange(1, 40)
    return Nc * np.sum((-1.0)**(j + 1) * np.exp(j * eta) / j**1.5)


def net_charge(eta, sample, depth):
    ionized = ND[sample] / (1 + 2 * np.exp(eta + depth))
    return ionized - NA[sample] - electrons(eta)


def equilibrium(sample, depth):
    eta = brentq(net_charge, -20, -1, args=(sample, depth), xtol=1e-13)
    d = 1e-4
    response = -(net_charge(eta + d, sample, depth)
                 - net_charge(eta - d, sample, depth)) / (2 * d)
    return eta, electrons(eta), response


full = {s: equilibrium(s, -60.0) for s in "AB"}
real = {s: equilibrium(s, donor_depth_eV * e / kT) for s in "AB"}
for s in "AB":
    # the tolerance covers the small Fermi-Dirac correction
    assert abs(full[s][2] / net[s] - 1) < 2e-3
    n = real[s][1]
    formula = n + (n + NA[s]) * (ND[s] - NA[s] - n) / ND[s]
    assert abs(real[s][2] / formula - 1) < 2e-3
assert abs(full["A"][2] / full["B"][2] - 1) < 1e-6
mu_real = {s: mobility_from_rate(born_rate(
    X, real[s][1] + 2 * NA[s], screening_length(real[s][2]))) for s in "AB"}

# ---------- random ions: momentum loss without assuming the sum rule ----------
rng = np.random.default_rng(12)
count = 30
side = (count / (net["A"] * CM3_TO_NM3))**(1 / 3)
dq = 2 * np.pi / side
k3 = np.sqrt(k_squared(3.0))
nmax = int(2 * k3 / dq)
idx = np.arange(-nmax, nmax + 1)
q = dq * np.sqrt(idx[:, None, None]**2 + idx[None, :, None]**2
                 + idx[None, None, :]**2)
q_weight = np.where((q > 0) & (q < 2 * k3),
                    q / (q**2 + L**-2)**2, 0) * dq**3 / (4 * np.pi)


def box_loss(position, charge):
    px, py, pz = [np.exp(1j * dq * np.outer(position[:, c], idx))
                  for c in range(3)]
    xy = (charge[:, None, None] * px[:, :, None] * py[:, None, :])
    amp = xy.reshape(len(charge), -1).T @ pz
    power = amp.real**2 + amp.imag**2
    return np.sum(q_weight.reshape(-1, len(idx)) * power) / side**3


pair_distance = 0.5
charge_B = np.r_[np.ones(2 * count), -np.ones(count)]
loss = []
for _ in range(300):
    pos_A = rng.random((count, 3)) * side
    pos_B = rng.random((3 * count, 3)) * side
    direction = rng.normal(size=(count, 3))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    pos_P = pos_B.copy()
    pos_P[2 * count:] = pos_P[:count] + pair_distance * direction
    loss.append([box_loss(pos_A, np.ones(count)),
                 box_loss(pos_B, charge_B), box_loss(pos_P, charge_B)])
loss = np.array(loss)
loss_mean = loss.mean(axis=0)
loss_err = loss.std(axis=0, ddof=1) / np.sqrt(len(loss)) / loss_mean
box_ratio = loss_mean[1] / loss_mean[0]
box_error = box_ratio * np.hypot(loss_err[0], loss_err[1])
# tolerances: sampling noise; the absolute test also has a finite-box error
assert abs(box_ratio / (NI["B"] / NI["A"]) - 1) < 0.03
half_G = G(4 * k3**2 * L**2) / 2
for column, s in enumerate("AB"):
    assert abs(loss_mean[column] / (NI[s] * CM3_TO_NM3 * half_G) - 1) < 0.06
pair_integral = quad(lambda z: z**3 * np.sinc(z * pair_distance / np.pi)
                     / (z**2 + L**-2)**2, 0, 2 * k3)[0]
paired_density = NI["B"] - 2 * NA["B"] * pair_integral / half_G
assert abs(loss_mean[2] / loss_mean[0]
           / (paired_density / NI["A"]) - 1) < 0.04

# ---------- relaxation of a cos(theta) distribution ----------
c, wc = np.polynomial.legendre.leggauss(400)
azimuth = np.arange(800) * 2 * np.pi / 800
c0 = np.cos(0.7)
cos_angle = (c0 * c[:, None] + np.sqrt(1 - c0**2)
             * np.sqrt(1 - c[:, None]**2) * np.cos(azimuth))
amp2 = (2 / a)**2 / (2 * k3**2 * (1 - cos_angle) + L**-2)**2
loss_on_sphere = np.sum(wc[:, None] * amp2 * (c0 - c[:, None])) \
    * 2 * np.pi / 800
assert abs(loss_on_sphere / (c0 * born_sigma(3.0, L)) - 1) < 1e-3

# ---------- mobility from the current integral ----------
ca, wa = np.polynomial.legendre.leggauss(24)
sz = s_grid[:, None] * ca
sp2 = s_grid[:, None]**2 * (1 - ca**2)
step = 1e-4
slope = (np.exp(-sp2 - (sz + step)**2)
         - np.exp(-sp2 - (sz - step)**2)) / (2 * step)
volume = s_weight[:, None] * s_grid[:, None]**2 * wa
for s in "AB":
    tau = 1 / born_rate(X, NI[s], L)
    current = -np.sum(volume * tau[:, None] * sz * slope)
    direct = e / mass * current / np.sum(volume * np.exp(-sp2 - sz**2)) * 1e4
    assert abs(direct / mu[s] - 1) < 1e-5

b3 = 4 * k3**2 * L**2
closed = {s: 128 * np.sqrt(2 * np.pi) * eps**2 * kT**1.5
          / (e**3 * np.sqrt(mass) * NI[s] * 1e6 * G(b3)) * 1e4 for s in "AB"}
# tolerance: G is frozen at x = 3 in the closed formula
assert all(abs(closed[s] / mu[s] - 1) < 0.04 for s in "AB")


# ---------- partial waves, attractive donors and repulsive acceptors ----------
def wave_sigma(x, strength=1.0, h=0.05, lmax=200):
    """Numerov ratio propagation; first row donors, second row acceptors."""
    k = np.sqrt(k_squared(np.asarray(x)))[None, :, None]
    ell = np.arange(lmax + 1)[None, None, :]
    sign = np.array([-1.0, 1.0])[:, None, None]
    centrifugal = ell * (ell + 1.0)

    def numerov_t(r):
        W = (centrifugal / r**2 - k**2
             + sign * strength * 2 / (a * r) * np.exp(-r / L))
        # the cap acts only deep inside the centrifugal barrier
        return np.minimum(W, 6 / h**2) * h**2 / 12

    last = int(10 * L / h)
    inverse = 0.0
    for j in range(1, last + 1):
        t = numerov_t(j * h)
        ratio = (2 + 10 * t) / (1 - t) - inverse
        inverse = 1 / ratio
    r1, r2 = last * h, (last + 1) * h
    Q = ratio * (1 - t) / (1 - numerov_t(r2))
    j1, j2 = [r * spherical_jn(ell, k * r) for r in (r1, r2)]
    y1, y2 = [r * spherical_yn(ell, k * r) for r in (r1, r2)]
    delta = np.arctan((j2 - Q * j1) / (y2 - Q * y1))
    terms = (ell[:, :, :-1] + 1) * np.sin(delta[:, :, :-1]
                                         - delta[:, :, 1:])**2
    return 4 * np.pi / k[:, :, 0]**2 * terms.sum(axis=2)


weak = 0.05
weak_ratio = wave_sigma([3.0], weak)[:, 0] / (weak**2 * born_sigma(3.0, L))
# tolerance: the remaining higher Born terms at this finite coupling
assert np.all(abs(weak_ratio - 1) < 0.02)
xl, wl = roots_genlaguerre(10, 3)
x_all = np.r_[xl, 3.0]
sigma_wave = wave_sigma(x_all)
sigma_coarse = wave_sigma(x_all, h=0.1)
assert np.all(abs(sigma_coarse[:, -1] / sigma_wave[:, -1] - 1) < 0.01)
wave_to_born = sigma_wave[:, -1] / born_sigma(3.0, L)


def laguerre_mobility(sigma_d, sigma_a, s):
    rate = speed_nm(xl) * CM3_TO_NM3 * (ND[s] * sigma_d + NA[s] * sigma_a)
    return e / mass * 4 / (3 * np.sqrt(np.pi)) \
        * np.sum(wl * xl**-1.5 / rate) * 1e4


born_nodes = born_sigma(xl, L)
assert abs(laguerre_mobility(born_nodes, born_nodes, "A") / mu["A"] - 1) < 0.01
mu_wave = {s: laguerre_mobility(sigma_wave[0, :-1], sigma_wave[1, :-1], s)
           for s in "AB"}
mu_coarse = {s: laguerre_mobility(sigma_coarse[0, :-1],
                                  sigma_coarse[1, :-1], s) for s in "AB"}
assert all(abs(mu_coarse[s] / mu_wave[s] - 1) < 0.01 for s in "AB")

# ---------- other neglected effects ----------
tau0 = lattice_mobility * 1e-4 * mass / e * 3 * np.sqrt(np.pi) / 4
phonon_rate = np.sqrt(X) / tau0
assert abs(mobility_from_rate(phonon_rate) / lattice_mobility - 1) < 1e-5
mu_total = {s: mobility_from_rate(born_rate(X, NI[s], L) + phonon_rate)
            for s in "AB"}


def cutoff_sigma(x, ions):
    b90 = 1 / (a * k_squared(x))
    bmax = 0.5 * (ions * CM3_TO_NM3)**(-1 / 3)
    return 2 * np.pi * b90**2 * np.log1p((bmax / b90)**2)


b90 = 1 / (a * k3**2)
for s in "AB":
    bmax = 0.5 * (NI[s] * CM3_TO_NM3)**(-1 / 3)
    orbit = quad(lambda b: 2 * np.pi * b
                 * (1 - np.cos(2 * np.arctan2(b90, b))), 0, bmax)[0]
    assert abs(orbit / cutoff_sigma(3.0, NI[s]) - 1) < 1e-6
mu_cut = {s: mobility_from_rate(NI[s] * CM3_TO_NM3 * speed_nm(X)
                                * cutoff_sigma(X, NI[s])) for s in "AB"}
m_cond = 3 / (2 / mt + 1 / ml) * me
mu_aniso = {s: mobility_from_rate(born_rate(X, NI[s], L, m_dos), m_cond)
            for s in "AB"}
mu_ee = {s: e / mass / np.sum(WX * born_rate(X, NI[s], L)) * 1e4
         for s in "AB"}
coulomb_radius = e**2 / (4 * np.pi * eps * kT) * 1e9
strong_radius = brentq(lambda r: coulomb_radius / r * np.exp(-r / L) - 1,
                       0.01, 10 * L)
ions_in_sphere = {s: 4 * np.pi / 3 * L**3 * NI[s] * CM3_TO_NM3 for s in "AB"}


# ---------- output ----------
def pair(label, values, unit, form=".4g"):
    print(f"{label}: A {values['A']:{form}}, B {values['B']:{form}} {unit}")


def ratio_line(label, values):
    print(f"{label}, mobility ratio A/B: {values['A'] / values['B']:.3f}")


print(f"temperature: {T:.0f} K; kT: {kT / e * 1000:.2f} meV")
print(f"relative permittivity: {eps_r}; mass: {mass_rel} electron masses")
pair("donor density", ND, "cm^-3")
pair("acceptor density", NA, "cm^-3")
pair("net donor density", net, "cm^-3")
pair("total ion density", NI, "cm^-3")
print(f"screening length, both samples: {L:.2f} nm")
print(f"effective Bohr radius: {a:.3f} nm")
print(f"wavenumber at 3 kT: {k3:.4f} nm^-1")
print(f"beta squared at 3 kT: {b3:.1f}; G: {G(b3):.3f}")
print(f"Born cross section at 3 kT: {born_sigma(3.0, L):.2f} nm^2")
print(f"speed at 3 kT: {speed_nm(3.0) * 1e-7:.3e} cm/s")
pair("relaxation time at 3 kT",
     {s: 1e12 / born_rate(3.0, NI[s], L) for s in "AB"}, "ps")
pair("closed-form Brooks-Herring mobility", closed, "cm2/Vs", ".0f")
pair("averaged Brooks-Herring mobility", mu, "cm2/Vs", ".0f")
pair("averaged Brooks-Herring mobility",
     {s: mu[s] * 1e-4 for s in "AB"}, "m2/Vs", ".4f")
ratio_line("Brooks-Herring", mu)
print(f"ion-density ratio B/A: {NI['B'] / NI['A']:.3f}")
print(f"net-density ratio B/A: {net['B'] / net['A']:.3f}")
print(f"random-ion loss ratio B/A: {box_ratio:.3f} +/- {box_error:.3f}")
print(f"weak-coupling wave/Born: donor {weak_ratio[0]:.4f}, "
      f"acceptor {weak_ratio[1]:.4f}")
print(f"rough lattice mobility: {lattice_mobility:.0f} cm2/Vs")
pair("mobility with phonons", mu_total, "cm2/Vs", ".0f")
ratio_line("with phonons", mu_total)
print(f"donor depth (ground doublet only): {donor_depth_eV * 1000:.0f} meV; Nc: {Nc:.3e} cm^-3")
pair("electron density with finite donor depth",
     {s: real[s][1] for s in "AB"}, "cm^-3")
pair("Brooks-Herring with finite donor depth", mu_real, "cm2/Vs", ".0f")
ratio_line("finite donor depth", mu_real)
print(f"Fermi level minus band edge: {full['A'][0]:.2f} kT")
print("degeneracy change of screening density: "
      f"{100 * (full['A'][2] / net['A'] - 1):.3f} %")
print(f"full wave/Born at 3 kT: donor {wave_to_born[0]:.3f}, "
      f"acceptor {wave_to_born[1]:.3f}")
pair("partial-wave mobility", mu_wave, "cm2/Vs", ".0f")
ratio_line("partial waves", mu_wave)
pair("ions per screening sphere", ions_in_sphere, "(number)", ".2f")
pair("half-spacing cutoff mobility", mu_cut, "cm2/Vs", ".0f")
ratio_line("half-spacing cutoff", mu_cut)
print(f"transverse, longitudinal masses: {mt}, {ml} electron masses")
print(f"density-of-states mass per valley: {m_dos / me:.3f}; "
      f"conductivity mass: {m_cond / me:.3f} electron masses")
pair("two-mass estimate of mobility", mu_aniso, "cm2/Vs", ".0f")
pair("strong electron-electron limit", mu_ee, "cm2/Vs", ".0f")
print(f"radius where ion energy equals kT: {strong_radius:.2f} nm")
print(f"pair distance in counterexample: {pair_distance} nm")
print(f"effective ion density of paired B at 3 kT: {paired_density:.3e} cm^-3")
print("done: every assertion held")
```

Printed output:

```
temperature: 300 K; kT: 25.85 meV
relative permittivity: 11.7; mass: 0.26 electron masses
donor density: A 5e+16, B 1e+17 cm^-3
acceptor density: A 0, B 5e+16 cm^-3
net donor density: A 5e+16, B 5e+16 cm^-3
total ion density: A 5e+16, B 1.5e+17 cm^-3
screening length, both samples: 18.28 nm
effective Bohr radius: 2.381 nm
wavenumber at 3 kT: 0.7275 nm^-1
beta squared at 3 kT: 707.7; G: 5.565
Born cross section at 3 kT: 22.01 nm^2
speed at 3 kT: 3.239e+07 cm/s
relaxation time at 3 kT: A 2.805, B 0.9349 ps
closed-form Brooks-Herring mobility: A 16481, B 5494 cm2/Vs
averaged Brooks-Herring mobility: A 16177, B 5392 cm2/Vs
averaged Brooks-Herring mobility: A 1.6177, B 0.5392 m2/Vs
Brooks-Herring, mobility ratio A/B: 3.000
ion-density ratio B/A: 3.000
net-density ratio B/A: 1.000
random-ion loss ratio B/A: 3.003 +/- 0.015
weak-coupling wave/Born: donor 1.0032, acceptor 0.9958
rough lattice mobility: 1400 cm2/Vs
mobility with phonons: A 1090, B 859 cm2/Vs
with phonons, mobility ratio A/B: 1.269
donor depth (ground doublet only): 45 meV; Nc: 2.832e+19 cm^-3
electron density with finite donor depth: A 4.903e+16, B 4.81e+16 cm^-3
Brooks-Herring with finite donor depth: A 16494, B 5460 cm2/Vs
finite donor depth, mobility ratio A/B: 3.021
Fermi level minus band edge: -6.34 kT
degeneracy change of screening density: -0.062 %
full wave/Born at 3 kT: donor 0.955, acceptor 0.839
partial-wave mobility: A 16989, B 5904 cm2/Vs
partial waves, mobility ratio A/B: 2.878
ions per screening sphere: A 1.28, B 3.84 (number)
half-spacing cutoff mobility: A 15903, B 6117 cm2/Vs
half-spacing cutoff, mobility ratio A/B: 2.600
transverse, longitudinal masses: 0.19, 0.98 electron masses
density-of-states mass per valley: 0.328; conductivity mass: 0.260 electron masses
two-mass estimate of mobility: A 17468, B 5823 cm2/Vs
strong electron-electron limit: A 6870, B 2290 cm2/Vs
radius where ion energy equals kT: 3.86 nm
pair distance in counterexample: 0.5 nm
effective ion density of paired B at 3 kT: 5.154e+16 cm^-3
done: every assertion held
```
